# One-parameter shooting for layer growth in a three-phase diffusion couple: test program

```python
"""Growth of a middle phase (beta) between two end phases (alpha, gamma).

Result under test: with lam = x/sqrt(t) and u = D dc/dlam, the profile obeys
    dc/dlam = u/D,   du/dlam = -lam*u/(2 D)   inside each phase,
    u_right - u_left = -(k/2)*(c_right - c_left)   at a front lam = k.
One number, the place where the left tail begins, is adjusted until the final
composition equals that of the right end. The same solution is one concave
function u(c) with u*u'' = -D/2, D = 0 in the two-phase gaps, u = 0 at the ends.
Symbols: c atomic fraction of zinc; D interdiffusivity; k1, k2 front constants;
bounds = (left end, alpha edge, beta low edge, beta high edge, gamma edge,
right end). Inside the solvers D is in units of D_REF, lam of sqrt(D_REF).
Stefan residual of a front: R = -(jump of u) - (k/2)*(jump of c).
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq, fsolve, newton
from scipy.special import erf, erfc, erfcx

TAIL = 1e-8      # composition excess at which a shot starts
FLOOR = 1e-12    # u below which the right tail is added analytically
OVER = 0.02      # a shot is stopped this far above the right end


def exponential(value, slope, origin):
    return lambda c: value * np.exp(slope * (c - origin))


def shoot(start, bounds, diffs, keep=False):
    """Return final composition minus target, fronts, and profile pieces."""
    c_left, c_a, c_b1, c_b2, c_g, c_right = bounds
    tops = (c_a, c_b2, c_right + OVER)
    entries = (c_b1, c_g)
    d_left = diffs[0](c_left)
    lam, c = start, c_left + TAIL
    u = TAIL * np.sqrt(d_left / np.pi) / erfcx(-lam / (2 * np.sqrt(d_left)))
    fronts, pieces = [], []
    for i in range(3):
        diff, top = diffs[i], tops[i]

        def slope(x, y):
            gradient = y[1] / diff(min(max(y[0], -0.1), 1.1))
            return (gradient, -0.5 * x * gradient)

        def full(x, y):
            return y[0] - top

        def dry(x, y):
            return y[1] - FLOOR

        full.terminal = True
        dry.terminal = True
        dry.direction = -1
        sol = solve_ivp(slope, (lam, lam + 50), [c, u], method="DOP853",
                        events=(full, dry), rtol=1e-9, atol=1e-14,
                        dense_output=keep)
        if keep:
            pieces.append((sol.sol, lam, sol.t[-1]))
        lam = sol.t[-1]
        c, u = sol.y[:, -1]
        if sol.t_events[1].size:
            d_end = diff(c)
            rest = u * np.sqrt(np.pi / d_end) * erfcx(lam / (2 * np.sqrt(d_end)))
            return c + rest - c_right, fronts, pieces
        if i == 2:
            return OVER, fronts, pieces
        u_next = u - 0.5 * lam * (entries[i] - top)
        if u_next <= FLOOR:          # solute flow dies inside the gap
            return top + 2 * u / lam - c_right, fronts, pieces
        fronts.append((lam, u, u_next))
        c, u = entries[i], u_next


def solve_couple(bounds, diffs):
    start, info = brentq(lambda s: shoot(s, bounds, diffs)[0], -8.0, 0.0,
                         xtol=1e-13, full_output=True)
    miss, fronts, pieces = shoot(start, bounds, diffs, keep=True)
    assert abs(miss) < 1e-6 and len(fronts) == 2
    return start, info.function_calls, miss, fronts, pieces


def concave_flux(bounds, diffs, n=3000, guess=1.0):
    """Front constants from linear elements for u(c); no lam, no shooting."""
    c = np.concatenate([np.linspace(bounds[2 * i], bounds[2 * i + 1], n + 1)
                        for i in range(3)])
    h = np.diff(c)
    load = np.zeros(c.size)
    for i in range(3):
        s = i * (n + 1)
        low, step = c[s:s + n], h[s:s + n]
        load[s:s + n] += 0.5 * step * diffs[i](low + step / 3)
        load[s + 1:s + n + 1] += 0.5 * step * diffs[i](low + 2 * step / 3)
    m = load[1:-1]
    u = guess * np.sqrt((c - c[0]) * (c[-1] - c))[1:-1]
    band = np.zeros((3, m.size))
    band[0, 1:] = -1 / h[1:-1]
    band[2, :-1] = -1 / h[1:-1]
    for _ in range(40):
        band[1] = 1 / h[:-1] + 1 / h[1:] + m / (2 * u**2)
        new = solve_banded((1, 1), band, m / u)
        change = np.max(np.abs(new - u))
        u = new
    assert change < 1e-7 and u.min() > 0
    u = np.concatenate([[0.0], u, [0.0]])
    return np.array([-2 * (u[j + 1] - u[j]) / h[j] for j in (n, 2 * n + 1)])


def time_march(bounds, diffs, half=5.0, cells=800):
    """March dc/dt = d2(Psi)/dx2, Psi = integral of D dc, from a sharp weld."""
    table_c, table_p, level, d_max = [], [], 0.0, 0.0
    for i in range(3):
        cs = np.linspace(bounds[2 * i], bounds[2 * i + 1], 401)
        ds = diffs[i](cs)
        rise = np.cumsum(0.5 * (ds[1:] + ds[:-1]) * np.diff(cs))
        table_c.append(cs)
        table_p.append(level + np.concatenate([[0.0], rise]))
        level += rise[-1]
        d_max = max(d_max, ds.max())
    table_c, table_p = np.concatenate(table_c), np.concatenate(table_p)
    dx = 2 * half / cells
    x = -half + dx * (np.arange(cells) + 0.5)
    c = np.where(x < 0, float(bounds[0]), float(bounds[5]))
    steps = 4 * int(np.ceil(d_max / (0.4 * dx**2) / 4))
    ratio = 1 / (steps * dx**2)
    found = []
    for step in range(1, steps + 1):
        p = np.interp(c, table_c, table_p)
        c[1:-1] += ratio * (p[2:] - 2 * p[1:-1] + p[:-2])
        if step in (steps // 4, steps):
            root_t = np.sqrt(step / steps)
            found.append([(half - dx * np.sum(np.clip(
                (c - bounds[j]) / (bounds[j + 1] - bounds[j]), 0, 1))) / root_t
                for j in (1, 3)])
    return np.array(found)


def moments(pieces, c_left, c_right):
    """Solute excess on each side of the weld plane, and the first moment."""
    sides, first = [0.0, 0.0], 0.0
    for f, a, b in pieces:
        for side, lo, hi, c0 in ((0, a, min(b, 0.0), c_left),
                                 (1, max(a, 0.0), b, c_right)):
            if hi - lo > 1e-9:
                x = np.linspace(lo, hi, 8001)
                excess = f(x)[0] - c0
                sides[side] += simpson(excess, x=x)
                first += simpson(x * excess, x=x)
    return sides, first


# ---- constant diffusivities: error-function solution and moment identities
mild = (0.0, 0.3, 0.4, 0.6, 0.75, 1.0)
flat_d = (0.3, 1.0, 0.5)
flat = [exponential(d, 0.0, 0.0) for d in flat_d]
r1, r2, r3 = [2 * np.sqrt(d) for d in flat_d]


def residuals(k):
    k1, k2 = k
    span = erf(k2 / r2) - erf(k1 / r2)
    pre = [s * np.sqrt(d / np.pi) for s, d in zip((0.3, 0.2, 0.25), flat_d)]
    u_a = pre[0] * np.exp(-(k1 / r1)**2) / erfc(-k1 / r1)
    u_b1 = pre[1] * np.exp(-(k1 / r2)**2) / span
    u_b2 = pre[1] * np.exp(-(k2 / r2)**2) / span
    u_g = pre[2] * np.exp(-(k2 / r3)**2) / erfc(k2 / r3)
    return np.array([u_a - u_b1 - 0.5 * k1 * (mild[2] - mild[1]),
                     u_b2 - u_g - 0.5 * k2 * (mild[4] - mild[3])])


def flat_pieces(k1, k2):
    def alpha(x):
        return (0.3 * erfc(-x / r1) / erfc(-k1 / r1),)

    def beta(x):
        return (0.4 + 0.2 * (erf(x / r2) - erf(k1 / r2))
                / (erf(k2 / r2) - erf(k1 / r2)),)

    def gamma(x):
        return (1.0 - 0.25 * erfc(x / r3) / erfc(k2 / r3),)
    return [(alpha, -12.0, k1), (beta, k1, k2), (gamma, k2, 12.0)]


flat_k = np.array([f[0] for f in solve_couple(mild, flat)[3]])
exact_k = fsolve(residuals, flat_k + np.array([0.05, -0.04]), xtol=1e-12)
assert np.max(np.abs(residuals(exact_k))) < 1e-10
flat_error = np.max(np.abs(flat_k - exact_k))
assert flat_error < 1e-5

sum_d = sum(d * s for d, s in zip(flat_d, (0.3, 0.2, 0.25)))
wrong_k1 = exact_k[0] + 0.1
wrong_k2 = newton(lambda k: residuals((wrong_k1, k)).sum(), exact_k[1])
for pair in ((exact_k[0] + 0.1, exact_k[1] + 0.2), (wrong_k1, wrong_k2)):
    res = residuals(pair)
    sides, first = moments(flat_pieces(*pair), 0.0, 1.0)
    assert abs(sum(sides) - 2 * res.sum()) < 1e-7
    assert abs(first + sum_d - np.dot(pair, res)) < 1e-7
false_total, false_res, false_first = sum(sides), res, first + sum_d
assert abs(false_total) < 1e-7 and abs(false_res[0]) > 1e-3
assert abs(false_first) > 1e-4

# ---- varying diffusivities: direct march in time from the sharp weld
curved = [exponential(0.3, 2.0, 0.0), exponential(1.0, 1.5, 0.5),
          exponential(0.5, -1.0, 0.75)]
curved_k = np.array([f[0] for f in solve_couple(mild, curved)[3]])
march = time_march(mild, curved)
assert np.max(np.abs(march[1] - curved_k)) < 0.025   # two grid cells
assert np.max(np.abs(march[0] - curved_k)) < 0.05    # same, at quarter time

# ---- worked example: copper welded to gamma-brass, round model values
D_REF = 1e-7                      # cm2/s
temperature, seconds = 950.0, 3600.0
brass = (0.0, 0.36, 0.40, 0.53, 0.59, 0.66)
d_cm2 = (2e-11, 1e-7, 5e-8)       # at the low-zinc edge of each phase
steep = (11.0, 4.0, 5.0)          # d(ln D)/dc
energies = (1.9, 1.0, 1.2)        # eV
origins = (brass[0], brass[2], brass[4])


def brass_diffs(factors=(1.0, 1.0, 1.0)):
    return [exponential(f * d / D_REF, s, o)
            for f, d, s, o in zip(factors, d_cm2, steep, origins)]


diffs = brass_diffs()
start, calls, miss, fronts, pieces = solve_couple(brass, diffs)
k = np.array([f[0] for f in fronts])
element_k = concave_flux(brass, diffs)
assert np.max(np.abs(k - element_k)) < 3e-4
for guess in (0.05, 5.0):
    assert np.max(np.abs(concave_flux(brass, diffs, guess=guess)
                         - element_k)) < 1e-6
trial_starts = start * np.array([0.998, 0.999, 1.0, 1.001, 1.002])
trial_ends = [brass[5] + shoot(s, brass, diffs)[0] for s in trial_starts]
assert np.all(np.diff(trial_ends) > 0)

sides, first = moments(pieces, brass[0], brass[5])
d_integrals = []
for i in range(3):
    grid = np.linspace(brass[2 * i], brass[2 * i + 1], 2001)
    d_integrals.append(simpson(diffs[i](grid), x=grid))
recovered = np.linalg.solve([[1.0, 1.0], k],
                            [sum(sides) / 2, first + sum(d_integrals)])
assert abs(sum(sides)) < 1e-5 and np.max(np.abs(recovered)) < 1e-5

unit_um = np.sqrt(D_REF * seconds) * 1e4
width = (k[1] - k[0]) * unit_um
speed_nm = unit_um * 1e3 / seconds      # converts u and k/2 to nm/s
c_weld = next(f(0.0)[0] for f, a, b in pieces if a <= 0 <= b)
one_percent = brentq(lambda x: pieces[0][0](x)[0] - 0.01, *pieces[0][1:])
alpha_zone = (k[0] - one_percent) * unit_um
reach = brentq(lambda x: brass[5] - pieces[2][0](x)[0]
               - 0.01 * (brass[5] - brass[4]), *pieces[2][1:])

# ---- sizes of what the model leaves out, as changes of layer thickness
base = element_k[1] - element_k[0]


def change(bounds, functions):
    pair = concave_flux(bounds, functions)
    return 100 * ((pair[1] - pair[0]) / base - 1)


means = [s / (brass[2 * i + 1] - brass[2 * i])
         for i, s in enumerate(d_integrals)]
mean_change = change(brass, [exponential(d, 0.0, 0.0) for d in means])
swell = 0.2       # zinc partial volume over copper partial volume, minus one
swollen = tuple(c / (1 + swell * c) for c in brass)
volume_change = change(swollen, [lambda c, f=f: f(c / (1 - swell * c))
                                 for f in diffs])
k_ev = constants.k / constants.e
hotter = [np.exp(q / k_ev * (1 / temperature - 1 / (temperature + 5)))
          for q in energies]
heat_change = change(brass, brass_diffs(hotter))
edge_change = change(brass[:3] + (brass[3] + 0.01,) + brass[4:], diffs)
double_change = change(brass, brass_diffs((1.0, 2.0, 1.0)))
growth = width / (2 * seconds)                      # um/s
reaction = 100 * growth                             # um/s, interface limit
k_sq = width**2 / seconds
slow = 0.5 * k_sq * (np.sqrt(1 / reaction**2 + 4 * seconds / k_sq) - 1 / reaction)
rim = 4 * np.sqrt(diffs[1](brass[3]) * D_REF * seconds) * 1e4


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", temperature, "K", ".0f")
show("Annealing time", seconds, "s", ".0f")
print("Compositions, left to right (Zn fraction):", *brass)
for i, name in enumerate(("alpha", "beta", "gamma")):
    ends = [diffs[i](brass[2 * i + j]) * D_REF for j in (0, 1)]
    print(f"D in {name}, low and high Zn: {ends[0]:.3e} {ends[1]:.3e} cm2/s")
    show(f"Slope d(ln D)/dc in {name}", steep[i], "", ".1f")
    show(f"Activation energy in {name}", energies[i], "eV", ".1f")
show("Length unit sqrt(D_ref t), D_ref = 1e-7 cm2/s", unit_um, "um", ".2f")
show("Tail start lam_s/sqrt(D_ref)", start, "", ".6f")
show("Shots used by the root finder", calls, "", "d")
for s, e in zip(trial_starts[::2], trial_ends[::2]):
    print(f"Trial start {s:.6f} gives final Zn fraction {e:.6f}")
show("k1/sqrt(D_ref), shooting", k[0], "", ".6f")
show("k2/sqrt(D_ref), shooting", k[1], "", ".6f")
show("k1/sqrt(D_ref), element method", element_k[0], "", ".6f")
show("k2/sqrt(D_ref), element method", element_k[1], "", ".6f")
show("Alpha/beta front position", k[0] * unit_um, "um", ".2f")
show("Beta/gamma front position", k[1] * unit_um, "um", ".2f")
show("Beta layer thickness", width, "um", ".2f")
show("Beta layer thickness", width * 1e4, "angstrom", ".4e")
for i, name in enumerate(("alpha/beta", "beta/gamma")):
    print(f"Zn flow toward copper at {name}, left and right side: "
          f"{fronts[i][1] * speed_nm:.4f} {fronts[i][2] * speed_nm:.4f} nm/s")
    show(f"Velocity of {name} front", 0.5 * k[i] * speed_nm, "nm/s")
show("Zn fraction at the weld plane", c_weld)
show("Alpha zone, 1 at.% Zn to front", alpha_zone, "um", ".2f")
show("Zn gained left of weld (fraction x length)", sides[0] * unit_um, "um")
show("Zn change right of weld (fraction x length)", sides[1] * unit_um, "um")
show("Recovered Stefan residual 1 (scaled)", recovered[0], "", ".1e")
show("Recovered Stefan residual 2 (scaled)", recovered[1], "", ".1e")
show("False pass: total solute error (scaled)", false_total, "", ".1e")
show("False pass: Stefan residual 1 (scaled)", false_res[0], "", ".5f")
show("False pass: Stefan residual 2 (scaled)", false_res[1], "", ".5f")
show("False pass: first-moment error (scaled)", false_first, "", ".5f")
show("Constant-D test, largest error of k (scaled)", flat_error, "", ".1e")
print(f"Time-march test, k1 k2: {march[1][0]:.4f} {march[1][1]:.4f}; "
      f"shooting: {curved_k[0]:.4f} {curved_k[1]:.4f} (scaled)")
show("Thickness change, phase-averaged D", mean_change, "%", ".2f")
show("Thickness change, Zn partial volume 1.2 x Cu", volume_change, "%", ".2f")
show("Thickness change, 5 K hotter, phase edges fixed", heat_change, "%", ".2f")
show("Thickness change, beta high edge +0.01", edge_change, "%", ".2f")
show("Thickness change, D of beta doubled", double_change, "%", ".2f")
show("Gamma block needed (1% depletion depth)", reach * unit_um, "um", ".0f")
show("Time limit for a 2000 um gamma block",
     seconds * (2000 / (reach * unit_um))**2, "s", ".0f")
show("Layer growth rate at end of anneal", growth * 1e3, "nm/s")
show("Thickness loss if reaction limit is 100 x this rate",
     100 * (1 - slow / width), "%", ".2f")
show("Rim depth open to zinc loss, 4 sqrt(D t)", rim, "um", ".0f")
print("OK")
```

It prints:

```
Temperature: 950 K
Annealing time: 3600 s
Compositions, left to right (Zn fraction): 0.0 0.36 0.4 0.53 0.59 0.66
D in alpha, low and high Zn: 2.000e-11 1.049e-09 cm2/s
Slope d(ln D)/dc in alpha: 11.0
Activation energy in alpha: 1.9 eV
D in beta, low and high Zn: 1.000e-07 1.682e-07 cm2/s
Slope d(ln D)/dc in beta: 4.0
Activation energy in beta: 1.0 eV
D in gamma, low and high Zn: 5.000e-08 7.095e-08 cm2/s
Slope d(ln D)/dc in gamma: 5.0
Activation energy in gamma: 1.2 eV
Length unit sqrt(D_ref t), D_ref = 1e-7 cm2/s: 189.74 um
Tail start lam_s/sqrt(D_ref): -0.540036
Shots used by the root finder: 16
Trial start -0.538956 gives final Zn fraction 0.659124
Trial start -0.540036 gives final Zn fraction 0.660000
Trial start -0.541116 gives final Zn fraction 0.660877
k1/sqrt(D_ref), shooting: -0.513971
k2/sqrt(D_ref), shooting: 1.101091
k1/sqrt(D_ref), element method: -0.513970
k2/sqrt(D_ref), element method: 1.101095
Alpha/beta front position: -97.52 um
Beta/gamma front position: 208.92 um
Beta layer thickness: 306.44 um
Beta layer thickness: 3.0644e+06 angstrom
Zn flow toward copper at alpha/beta, left and right side: 4.9698 5.5116 nm/s
Velocity of alpha/beta front: -13.5443 nm/s
Zn flow toward copper at beta/gamma, left and right side: 4.8084 3.0674 nm/s
Velocity of beta/gamma front: 29.0163 nm/s
Zn fraction at the weld plane: 0.4506
Alpha zone, 1 at.% Zn to front: 2.97 um
Zn gained left of weld (fraction x length): 42.2072 um
Zn change right of weld (fraction x length): -42.2072 um
Recovered Stefan residual 1 (scaled): 8.4e-12
Recovered Stefan residual 2 (scaled): 7.0e-13
False pass: total solute error (scaled): -6.8e-15
False pass: Stefan residual 1 (scaled): -0.06147
False pass: Stefan residual 2 (scaled): 0.06147
False pass: first-moment error (scaled): 0.05293
Constant-D test, largest error of k (scaled): 1.9e-10
Time-march test, k1 k2: -0.4811 0.5531; shooting: -0.4825 0.5546 (scaled)
Thickness change, phase-averaged D: -0.92 %
Thickness change, Zn partial volume 1.2 x Cu: 0.22 %
Thickness change, 5 K hotter, phase edges fixed: 3.16 %
Thickness change, beta high edge +0.01: 7.43 %
Thickness change, D of beta doubled: 45.84 %
Gamma block needed (1% depletion depth): 638 um
Time limit for a 2000 um gamma block: 35336 s
Layer growth rate at end of anneal: 42.5606 nm/s
Thickness loss if reaction limit is 100 x this rate: 1.00 %
Rim depth open to zinc loss, 4 sqrt(D t): 984 um
OK
```
